# Cheung's Method for Schottky Diodes: Algorithm, Error Propagation and Consistency Check

## 1. Scaling fixes the form

A forward-biased Schottky diode with a resistor in series contains two elements that respond differently when the current is multiplied by a factor $\lambda$. The resistor voltage is multiplied by $\lambda$. The voltage of an exponential junction gains a constant, $c\ln\lambda$, where $c$ is a voltage.

The operation that generates a change of current scale is $d/d\ln I=I\,d/dI$. Acting on the resistor voltage $IR$ it returns $IR$; acting on the junction voltage it returns $c$. Hence

$$\frac{dV}{d\ln I}=IR+c .$$

Both terms are voltages, and the current scale of the junction has dropped out. That scale contains the contact area, the Richardson constant and the barrier height. The derivative can therefore give $R$ and $c$ without knowledge of these quantities, but it cannot give the barrier. A second step must restore the current scale, and any error in that scale enters there.

## 2. The diode law and the two straight lines

Let $V$ be the applied voltage, $I$ the current and $V_j=V-IR$ the junction voltage, with $R$ constant. The model is

$$I=I_s\left[e^{V_j/(nV_t)}-1\right],\qquad I_s=I_0e^{-\phi/V_t},\qquad I_0=AA^*T^2,$$

where $V_t=kT/q$, $n$ is the ideality factor, $A$ the area and $A^*$ the Richardson constant. The barrier $\phi$ is given in eV and is numerically a voltage in these formulas.

For $I\gg I_s$ the exponent may be rewritten as

$$-\frac{\phi}{V_t}+\frac{V_j}{nV_t}=-\frac{\phi+(1-1/n)V_j-V_j}{V_t}.$$

The effective barrier is thus $\phi+(1-1/n)V_j$, and $\phi$ is its value extrapolated linearly to zero junction voltage.

Solving the full law for the voltage gives

$$V=IR+nV_t\ln(1+I/I_s),\qquad \frac{dV}{d\ln I}=IR+nV_t\frac{I}{I+I_s}.$$

The last factor is $1-I_s/I$ to first order in $I_s/I$. Keeping this correction to the junction term below 1% requires $I$ above about $100I_s$, a real restriction for low barriers. When it is negligible, $\ln(1+I/I_s)=\ln(I/I_0)+\phi/V_t$, so

$$V=IR+n\phi+nV_t\ln(I/I_0). \tag{1}$$

This yields Cheung's two lines:

$$\frac{dV}{d\ln I}=IR+nV_t, \tag{2}$$

$$H(I)\equiv V-nV_t\ln(I/I_0)=IR+n\phi. \tag{3}$$

Call the slope of the first line $R_1$ and that of the second $R_2$. The current $nV_t/R$, at which the two terms of (2) are equal, decides what the data can determine. If all currents lie far below it, the slope is poorly determined; if all lie far above it, the intercept is a small remainder of a large voltage. The sweep should extend to both sides.

## 3. A derivative without truncation error

Data come as points, not derivatives. Subtract (1) at two points:

$$V_2-V_1=R(I_2-I_1)+nV_t\ln(I_2/I_1).$$

The constant $n\phi$ and the scale $I_0$ cancel. Division by the logarithm gives

$$D\equiv\frac{V_2-V_1}{\ln(I_2/I_1)}=nV_t+RL,\qquad L=\frac{I_2-I_1}{\ln(I_2/I_1)}. \tag{4}$$

Within (1) this holds for any spacing, provided that $D$ is plotted against the logarithmic mean current $L$. Moderately wide pairs can then reduce noise without adding a discretization error. Very wide pairs raise it again, because few pairs and a short range of $L$ remain.

The arithmetic mean $M=(I_1+I_2)/2$ does not serve. With $x=\ln(I_2/I_1)$, we have $(I_2-I_1)/(I_2+I_1)=\tanh(x/2)$, so

$$\frac{L}{M}=\frac{\tanh(x/2)}{x/2}<1 .$$

The ratio tends to 1 for close points. At $x=1.80$, which occurs in the example below, it is 0.80.

## 4. Noise and weights

Take $V$ as exact and let each $\ln I_k$ carry an independent error $\varepsilon_k$ of standard deviation $s$, the relative current noise. Since $D=\Delta V/x$,

$$\delta D=-\frac{\Delta V}{x^2}(\varepsilon_2-\varepsilon_1)=-\frac{D^2}{\Delta V}(\varepsilon_2-\varepsilon_1),\qquad \sigma_D=\frac{\sqrt2\,sD^2}{\Delta V}. \tag{5}$$

The abscissa $L$ is also noisy. From $L=(I_2-I_1)/x$,

$$\delta L=\frac{I_2\varepsilon_2-I_1\varepsilon_1-L(\varepsilon_2-\varepsilon_1)}{x}.$$

The residual that the fit sees is $\delta D-R\,\delta L$. Using $\delta D=-D(\varepsilon_2-\varepsilon_1)/x$ and $D-RL=nV_t$, it becomes

$$\delta D-R\,\delta L=-\frac{(nV_t+RI_2)\varepsilon_2-(nV_t+RI_1)\varepsilon_1}{x}.$$

If both brackets are replaced by $D$, the standard deviation reduces to (5). Equation (5) is thus an approximation to the noise of the residual, adequate for choosing weights. The final uncertainties will not rely on it.

The first fit minimizes $\sum_i w_i^2(D_i-a-R_1L_i)^2$ with $w_i=\Delta V_i/D_i^2$ and $a=nV_t$. Setting the derivatives with respect to $a$ and $R_1$ to zero gives

$$R_1=\frac{\sum w_i^2(L_i-\bar L)(D_i-\bar D)}{\sum w_i^2(L_i-\bar L)^2},\qquad a=\bar D-R_1\bar L,$$

where bars denote means with weights $w_i^2$.

The algorithm is as follows.

1. Select points with $I\gg I_s$ on both sides of $nV_t/R$.
2. Form $D$ and $L$ for pairs a fixed number of points apart.
3. Fit $D$ against $L$ with these weights; obtain $R_1$ and $n=a/V_t$.
4. Compute $H$ with this $n$ and fit it against $I$ without weights; obtain $R_2$ and the intercept $c_2$.
5. Set $\phi=c_2/n$.
6. Compare $R_2-R_1$ with its own standard deviation.

## 5. Why the two resistances are not independent

Suppose the first fit errs by $\delta a$ in $nV_t$. By (3), $H$ changes by $-\delta a\,\ln(I/I_0)$. The slope of an unweighted fit is linear in the ordinates, hence

$$\delta R_2=-b\,\delta a,\qquad b=\frac{\operatorname{cov}(I,\ln I)}{\operatorname{var}(I)}. \tag{6}$$

The constant $\ln I_0$ does not contribute to the covariance. Besides this coupling, both fits use the same noisy currents, and neighbouring pairs overlap. The separate errors of $R_1$ and $R_2$ must therefore not be added in quadrature.

For any output $g$, first-order propagation through the complete algorithm gives

$$\sigma_g^2=s^2\sum_k\left(\frac{\partial g}{\partial\ln I_k}\right)^2. \tag{7}$$

Each derivative is found by shifting one $\ln I_k$ up and down slightly and repeating both fits. With $g=R_2-R_1$ all correlations are included. The two estimates are called consistent when $|R_2-R_1|<3\sigma_{R_2-R_1}$.

## 6. Worked example

The parameters are rough typical values for nickel on n-type 4H-SiC: $\phi=1.5$ eV, $n=1.05$, $A^*=146$ A/(cm² K²), $T=300$ K, and a contact of 300 µm diameter with $R=2\ \Omega$. The currents were obtained by solving the implicit diode law numerically at 27 voltages from 1.08 to 1.34 V. Noise of 0.2% was then applied. Pairs lie five points, or 50 mV, apart.

Here $V_t=25.852$ mV and $I_0=7.0686\times10^{-4}\times146\times300^2=9288$ A. The largest $I_s/I$ is $5\times10^{-18}$, so this example does not probe the low-current correction. The crossover current is $27.145\ \text{mV}/2\ \Omega=13.6$ mA, inside the measured range of 0.11 to 47.8 mA.

The first pair has currents 0.11093 and 0.67167 mA. Thus

$$x=\ln\frac{0.67167}{0.11093}=1.8009,\quad L=\frac{0.56074}{1.8009}=0.3114\ \text{mA},\quad D=\frac{50}{1.8009}=27.764\ \text{mV}.$$

The last pair gives $L=37.8195$ mA and $D=102.775$ mV. These two pairs alone yield

$$R_1\approx\frac{102.775-27.764}{37.8195-0.3114}=2.000\ \Omega,\qquad a\approx27.764-2.000\times0.3114=27.14\ \text{mV}.$$

The weighted fit to all pairs gives $R_1=2.0026\ \Omega$ and $n=1.0499$.

For the lowest point, $\ln(I/I_0)=-18.243$, so $H=1.08+0.02714\times18.243=1.575$ V. At the highest, $H=1.67055$ V. The slope between the end points, using $H=1.57518$ V at the lower one, is

$$\frac{1.67055-1.57518}{0.04776-0.00011}=2.00\ \Omega .$$

The fit to all points gives $R_2=2.0040\ \Omega$ and $\phi=1.5000$ eV.

The propagated standard deviations are 3.1 mΩ for each resistance, 0.0006 for $n$ and 0.6 meV for $\phi$. These describe current noise only. The difference $R_2-R_1=1.4$ mΩ has a standard deviation of 1.15 mΩ, so the estimates agree at 1.2 standard deviations. Quadrature addition would have given 4.4 mΩ and a check almost four times too lenient.

In 2000 simulated noisy sweeps, the scatter of every fitted parameter and of the difference agreed with (7) within the 10% tolerance of the test. The correlation between $R_1$ and $R_2$ was 0.93. With all else fixed, removing the weights from the first fit raised the scatter of $R_1$ from 3.0 to 6.9 mΩ, and that of $n$ from 0.0006 to 0.0018.

The coupling is $b=104.4\ \text{A}^{-1}$. A 1% error in $n$ means $\delta a=0.2715$ mV and shifts $R_2$ by $-104.4\times0.0002715=-0.0283\ \Omega$, or 1.4%. Refitting with the altered $n$ gives the same shift.

Noise-free data test the algebra separately. With logarithmic means the input parameters return within a relative $10^{-7}$. With arithmetic means, $R_1$ falls to 1.895 Ω and $n$ to 1.035, while $R_2$ rises to 2.041 Ω. Equation (6) accounts for the rise: the change of $-0.0153$ in $n$ gives $+0.041\ \Omega$.

## 7. Errors that the check cannot see

**Richardson constant or area.** Replace $A^*$ by $A'$ in the analysis. Equation (4) contains neither, so $R_1$ and $n$ stay fixed. The function $H$ gains the constant $nV_t\ln(A'/A^*)$; its slope is unchanged, and division of the intercept by $n$ gives

$$\phi'=\phi+V_t\ln(A'/A^*).$$

A doubled constant shifts the barrier by $25.852\ln2=17.9$ meV, with perfect agreement of the resistances. A wrong area acts identically.

**Temperature.** Let the analysis assume $T'$. The fitted voltage $a=nV_t$ is unchanged, so $n'=nT/T'$. The intercept of $H$ becomes $n\phi+2nV_t\ln(T'/T)$. Dividing by $n'$,

$$\phi'=\frac{T'}{T}\left[\phi+2V_t\ln\frac{T'}{T}\right].$$

Assuming 303 K instead of 300 K gives $n'=1.0396$ and $\phi'=1.5155$ eV. Both resistances remain 2 Ω.

**Current gain.** If the meter reports $\lambda I$, substitution in (1) gives $R'=R/\lambda$ for both estimates, unchanged $n$, and $\phi'=\phi-V_t\ln\lambda$. This is the scaling of Section 1 again: a common change of current scale preserves the shape of the law.

**Self-heating.** At fixed current, differentiate the junction part of (1), remembering that $I_0\propto T^2$:

$$\left(\frac{\partial V_j}{\partial T}\right)_I=\frac{nk}{q}\left[\ln\frac{I}{I_0}-2\right].$$

At 11.8 mA this is $0.0905\times(-13.58-2)=-1.41$ mV/K. The temperature rise is $R_{th}IV$, where $R_{th}=8/(3\pi^2\kappa r)$ is the mean spreading resistance of a uniformly heated disk of radius $r$ on a half-space. With a rough conductivity $\kappa=370$ W/(m K) it is 4.87 K/W. The voltage change is nearly proportional to $I$, with coefficient

$$-1.41\times10^{-3}\times4.87\times1.23=-8.4\ \text{m}\Omega .$$

Heating therefore imitates a negative resistance. The complete calculation, with a maximum rise of 0.31 K, lowers both estimates by 8.3 mΩ. They still agree with each other, although each is wrong by nearly three of its standard deviations. This calculation holds $R$ and $\phi$ constant. In a real drift layer $R$ rises with temperature, which partly cancels the effect: for a rise between $T^{1.5}$ and $T^{2.4}$ the estimates fall by only 3 to 6 mΩ, and the check still passes. A barrier that decreases by about 0.2 meV/K on heating would lower both estimates by a further 1.4 mΩ or so.

## 8. Errors that change the shape

A shunt of 20 kΩ across the junction adds $V_j/(20\ \text{k}\Omega)$ to the current. At the lowest voltage this is about 0.054 mA, against 0.11 mA through the diode. The noise-free data then give $R_1=1.791\ \Omega$, $R_2=1.834\ \Omega$, $n=1.146$ and $\phi=1.406$ eV. The difference of 0.0435 Ω is 38 standard deviations of the unshunted example, or 34 when the noise is propagated through the shunted curve itself, so the check rejects the model. It is nevertheless only about a fifth of the error of $R_1$ and a quarter of that of $R_2$. The difference signals a fault but does not bound it.

A subtler departure is a barrier that depends on the field. An electron at distance $x$ from the metal has the potential energy, in volts and relative to the unlowered barrier, $-q/(16\pi\epsilon x)-Ex$. Its maximum lies at $x_m=\sqrt{q/(16\pi\epsilon E)}$, where both terms equal $-Ex_m$. The lowering is therefore

$$\Delta\phi=2Ex_m=\sqrt{qE/(4\pi\epsilon)} .$$

In the depletion approximation $E=\sqrt{2qN\psi/\epsilon}$, where $N$ is the doping and $\psi$ the band bending less $V_t$. Hence $\Delta\phi\propto\psi^{1/4}$ and, because $d\psi/dV_j=-1$,

$$\frac{d\Delta\phi}{dV_j}=-\frac{\Delta\phi}{4\psi}.$$

The barrier rises under forward bias, so the apparent ideality factor exceeds 1. The rate grows as $\psi$ shrinks, so a straight extrapolation from high forward bias falls below the true zero-bias barrier.

For an ideal barrier of 1.57 eV, $N=10^{16}$ cm⁻³ and no inserted ideality factor, the extraction gives $n=1.024$, $\phi=1.523$ eV and resistances of 2.018 and 2.016 Ω. The true zero-bias barrier, including image lowering, is 1.538 eV. The disagreement of the resistances is only 1.6 standard deviations, so the check will usually pass despite the 14 meV barrier error.

Transport through the depletion region can also limit the current. Treating emission and drift as processes in series divides the current by $1+v_R/(\mu E)$, with $v_R=A^*T^2/(qN_c)$, $N_c$ the effective density of states and $\mu=800$ cm²/(V s). At the highest bias this velocity ratio is 0.28. With both effects, $n=1.034$, $\phi=1.517$ eV, $R_1=2.039\ \Omega$ and $R_2=2.035\ \Omega$. The systematic difference is 3.0 standard deviations, right at the threshold; with Gaussian noise of the same size, about half of such measurements would pass.

This verdict depends on the approximation $\mu E$ for the drift velocity, which belongs to a barrier with a sharp top. For the barrier $U(x)$ rounded by the image force, with maximum $U_m$ at $x_m$, the drift velocity is $\mu V_t/\int_{x_m}e^{(U-U_m)/V_t}dx$, taken across the depletion region. The velocity ratio at the highest bias then rises to 0.45, the resistances to 2.066 and 2.061 Ω, and their difference to 4.6 standard deviations, so the check would usually reject the model.

## 9. The example beside a real contact

The barrier, doping and specific resistance, $RA=1.4$ mΩ cm², are plausible rough values for a nickel contact on a lightly doped 4H-SiC drift layer. Real contacts break the assumption of a bias-independent ideality factor. In the two estimates with drift above, this raises the extracted resistance by about 2 to 3% and places the barrier about 20 to 25 meV below its zero-bias value. Both shifts far exceed the noise errors. The constant mobility and the depletion approximation make them estimates of size, not corrections to apply. A smooth saturation of the drift velocity at $2.2\times10^7$ cm/s reduces the barrier shift to about 15 to 19 meV (12 meV for an abrupt cutoff on the sharp barrier), while a permittivity of 6.5 in the image force raises it to about 23 to 28 meV; the resistance shift stays between about 2 and 3.5%.

The effect of tunnelling on $n$ is not settled here. The usual thermionic-field formula gives $n=1.0005$ for tunnelling alone, but it is not reliable at this low doping, where most of the current passes near the top of the barrier. Over the bias range of the sweep, WKB estimates give about 1.01 to 1.02 for a sharp parabolic barrier and 1.002 to 1.009 when the image force rounds its top, depending on the bias and on how transmission near the top is treated. The ratio $N/N_c=5\times10^{-4}$ keeps the semiconductor nondegenerate. Rough anisotropic masses give $A^*=153$ A/(cm² K²), which moves the barrier by $25.852\ln(153/146)=1.2$ meV. An effective $A^*$ uncertain by a factor of two matters far more, at 18 meV.

Package heating is not included. By the linear estimate of Section 7, a total thermal resistance of 50 K/W in steady state would lower both resistances by about 0.09 Ω if $R$ and the barrier stayed constant. If, with the barrier still fixed, $R$ rises between $T^{1.5}$ and $T^{2.4}$, they fall by only 0.03 to 0.06 Ω and differ from each other by 3 to 5 standard deviations, so strong heating can then trigger the check. Lateral variation of the barrier and incomplete ionization are also left out. The quoted 0.6 meV is therefore the precision of the fit under current noise, not the accuracy of a measured barrier. The numerical output below lists the main fits side by side; the rounded-barrier, velocity-limit, temperature-dependent and WKB estimates are not part of that listing.

## Values computed for the example and the checks

```
Input: R=2.00 ohm, n=1.050, phi=1.500 eV
T=300 K, Vt=25.852 mV, Astar=146 A/cm2/K2
Diameter=300 um, area=7.0686e-04 cm2
R times area=1.414 mohm cm2
Sweep=1.08 to 1.34 V, points=27
Current noise=0.2 %, pair spacing=5 points
Largest Is/I=5.30e-18
Noisy data: V (V), I (mA), H (V)
  1.08 0.11093 1.57518
  1.13 0.67167 1.57629
  1.18 3.45014 1.58188
  1.23 11.79531 1.59851
  1.28 26.02504 1.62703
  1.34 47.76219 1.67055
Noisy pairs: log-mean I (mA), quotient D (mV)
  0.3114 27.764
  6.7886 40.674
  37.8195 102.775
Fits: R1 (ohm), R2 (ohm), n, phi (eV), (R2-R1)/sd
clean            2.0000 2.0000 1.0500 1.5000 -0.00
noisy            2.0026 2.0040 1.0499 1.5000 1.21
arithmetic mean  1.8954 2.0414 1.0347 1.5161 126.64
Astar doubled    2.0000 2.0000 1.0500 1.5179 -0.00
303 K assumed    2.0000 2.0000 1.0396 1.5155 -0.00
20 kohm shunt    1.7907 1.8342 1.1464 1.4060 37.78
self-heating     1.9917 1.9917 1.0500 1.5000 -0.01
image force      2.0177 2.0158 1.0236 1.5234 -1.64
image+diffusion  2.0387 2.0352 1.0336 1.5173 -3.02
Propagated sd: R1=0.00308, R2=0.00313 ohm
Propagated sd: n=0.00060, phi=0.611 meV
R2-R1=0.00140 ohm, its sd=0.00115 ohm
Simulated sd: R1=0.00302, R2=0.00311 ohm
Simulated sd: n=0.00059, phi=0.603 meV
Simulated sd of R2-R1=0.00113 ohm
Correlation of R1 and R2=0.933
Unweighted sd: R1=0.00688 ohm, n=0.00184
Coupling b=104.41 1/A; n +1%: R2 shift=-0.02834 ohm
Thermal resistance=4.868 K/W, max rise=0.313 K
Physical model: doping=1.0e+16 cm-3, eps_r=9.7
Mobility=800 cm2/Vs, ideal barrier=1.570 eV
Zero-bias image-lowered barrier=1.5375 eV
Top-bias image lowering=17.16 meV
Top-bias bending=131.3 meV
Top-bias field=0.0198 MV/cm
Richardson/drift velocity=0.282
Tunnelling E00=1.038 meV, tunnelling n=1.000537
Nc=1.834e+19 cm-3, doping/Nc=5.45e-04
Astar: anisotropic=152.9, isotropic=140.6 A/cm2/K2
```
